**Antiscreening in a molecule, a chain and a cube**

The program tests that dielectric eigenvalues of at least one order the screened interaction $W$ below the bare interaction $v$ as a quadratic form, but not element by element. For the eight-site molecule it asserts that $v-W$ is positive semidefinite, that $W$ agrees with a self-consistent finite-field Hartree calculation, and that $\sum_j(W_{ij}-v_{ij})q_j=0$, where $q$ solves $vq=\mathbf 1$. It also asserts that each site has an antiscreened partner, with and without the HOMO–LUMO transition. A purely local response removes all antiscreening, while a small leak added to the neutral response does not. For a chain with on-site interaction $U$, intersite interaction $K/R$ and bond polarizability $k$, Fourier integration is compared with matrix inversion and with the large-distance law. The output shows $W>v$ at the printed chain distances, for example 2.78 against 2.00 eV between neighbours. In a cube with the same parameters, $W$ lies below $v$ at the printed distances along the axis and above it at the corners.

## Program and output

```python
"""
Result under test: dielectric eigenvalues >= 1 give W <= v as a quadratic form,
not element by element. For a finite system with neutral response and positive
charges q (defined by v q = 1), every screened site has an antiscreened partner.
Where antiscreening occurs depends on geometry: chain and cube are compared.

Symbols: v bare interaction, W statically screened RPA interaction (eV),
chi0 independent-particle response (1/eV), U on-site v, K/distance intersite v,
k polarizability of a nearest-neighbour bond (1/eV), distances in lattice sites.
"""
import numpy as np
from scipy import fft

U, K, k = 10.0, 2.0, 0.1
T_STRONG, T_WEAK = 1.2, 0.8


def bare_chain(n):
    d = np.abs(np.subtract.outer(np.arange(n), np.arange(n))).astype(float)
    return np.where(d == 0, U, K / np.maximum(d, 1.0))


def hopping(n):
    h = np.zeros((n, n))
    for i in range(n - 1):
        h[i, i + 1] = h[i + 1, i] = -(T_STRONG if i % 2 == 0 else T_WEAK)
    return h


def response(h, drop_homo_lumo=False):
    e, c = np.linalg.eigh(h)
    n = len(e)
    nocc = n // 2
    chi = np.zeros((n, n))
    for a in range(nocc):
        for b in range(nocc, n):
            if drop_homo_lumo and a == nocc - 1 and b == nocc:
                continue
            rho = c[:, a] * c[:, b]
            chi -= 4 * np.outer(rho, rho) / (e[b] - e[a])
    return chi


def screen(v, chi):
    return np.linalg.solve(np.eye(len(v)) - v @ chi, v)


def density(h):
    c = np.linalg.eigh(h)[1][:, :len(h) // 2]
    return 2 * np.sum(c**2, axis=1)


def hartree_potential(h, v, site, charge):
    """Self-consistent total potential of a small test charge."""
    n0 = density(h)
    phi = np.zeros(len(h))
    for _ in range(500):
        new = charge * v[:, site] + v @ (density(h + np.diag(phi)) - n0)
        phi = phi + 0.1 * (new - phi)
    return phi


print(f"U = {U:.1f} eV, K = {K:.1f} eV, k = {k:.2f} 1/eV")
print(f"hoppings: {T_STRONG:.1f} and {T_WEAK:.1f} eV")

# Dimer: odd-mode formula against the orbital-sum calculation
v2 = bare_chain(2)
W2 = screen(v2, response(hopping(2)))
odd = (U - K) / (1 + (U - K) / T_STRONG)
assert np.isclose(W2[0, 1], (U + K - odd) / 2)
assert np.isclose(W2[0, 1] - K, U - W2[0, 0]) and W2[0, 1] > K
print(f"dimer: W11 = {W2[0,0]:.4f} eV, W12 = {W2[0,1]:.4f} eV")

# Eight-site molecule
n = 8
h, v = hopping(n), bare_chain(n)
chi0 = response(h)
W = screen(v, chi0)
eps = np.linalg.eigvals(np.eye(n) - v @ chi0)
assert np.max(np.abs(np.imag(eps))) < 1e-8 and np.min(eps.real) > 1 - 1e-8
assert np.min(np.linalg.eigvalsh(v)) > 0
assert np.min(np.linalg.eigvalsh(v - (W + W.T) / 2)) > -1e-8
assert np.max(np.abs(chi0.sum(axis=1))) < 1e-10
lam = 1e-4
field = (hartree_potential(h, v, 0, lam)
         - hartree_potential(h, v, 0, -lam)) / (2 * lam)
assert np.max(np.abs(field - W[:, 0])) < 1e-5
q = np.linalg.solve(v, np.ones(n))
assert np.min(q) > 0


def check_partners(Wx):
    change = Wx - v
    assert np.max(np.abs(change @ q)) < 1e-9
    assert np.all(np.diag(change) < 0)
    assert np.all(np.max(change, axis=1) > 1e-6)


check_partners(W)
print(f"molecule: dielectric eigenvalues {eps.real.min():.4f}"
      f" to {eps.real.max():.4f}")
print(f"finite-field minus matrix W, largest: "
      f"{np.max(np.abs(field - W[:, 0])):.1e} eV")
Wr = screen(v, response(h, True))
check_partners(Wr)
print("end site 1 to site j: v, W, W without HOMO-LUMO (eV); q_j (1/eV)")
for j in range(n):
    print(f" j={j+1}: {v[0,j]:.4f} {W[0,j]:.4f} {Wr[0,j]:.4f}; {q[j]:.5f}")
print(f"sum_j (W_1j - v_1j) q_j, j>1: {(W - v)[0,1:] @ q[1:]:.5f}")
print(f"same, j=1 term: {(W - v)[0,0] * q[0]:.5f}")

# Controls: purely local response, and a small leak added to the neutral one
off = ~np.eye(n, dtype=bool)
W_local = screen(v, np.diag(np.diag(chi0)))
assert np.min(W_local) > 0 and np.max(W_local - v) < 0
leak = 0.001
W_leak = screen(v, chi0 - leak * np.eye(n))
assert np.max((W_leak - v)[off]) > 0
print(f"antiscreened pairs, neutral: {np.sum((W - v)[off] > 1e-9) // 2}"
      f" of {n * (n - 1) // 2}")
print(f"antiscreened pairs, local response: "
      f"{np.sum((W_local - v)[off] > 1e-9) // 2}")
print(f"local response: W12 = {W_local[0,1]:.4f} eV")
print(f"leak {leak:.3f} 1/eV: largest W-v = "
      f"{np.max((W_leak - v)[off]):.4f} eV")

# Infinite chain by Fourier integration, long open chain by matrix inversion
M = 2**18
u = 2 * np.sin(np.pi * np.arange(1, M) / M)
vq = U - 2 * K * np.log(u)
change_q = np.zeros(M)
change_q[1:] = -k * u**2 * vq**2 / (1 + k * u**2 * vq)
dW = np.fft.ifft(change_q).real
N1, mid = 401, 200
v1 = bare_chain(N1)
D = np.diff(np.eye(N1), axis=0)
W1 = screen(v1, -k * D.T @ D)
direct = (W1 - v1)[mid, mid:mid + 21]
assert np.max(np.abs(direct - dW[:21])) < 1e-6
assert np.all(dW[1:201] > 0) and dW[0] < 0
R = 200
tail = 4 * k * K * (K * (2 * np.log(R) + 2 * np.euler_gamma - 3) + U) / R**3
assert abs(dW[R] / tail - 1) < 0.01
print(f"chain on-site: v = {U:.4f}, W = {U + dW[0]:.4f} eV")
for r in (1, 2, 4, 8):
    print(f"chain R={r}: v = {K/r:.4f}, W = {K/r + dW[r]:.4f} eV")
print(f"chain R={R}: W-v = {dW[R]:.4e} eV, asymptotic law {tail:.4e} eV")
row_sum = np.sum((W1 - v1)[mid])
assert abs(row_sum) < 0.01
print(f"open chain of {N1} sites: sum of W-v from centre = {row_sum:.1e} eV")


def split(products):
    raising = -k * np.sum(products[products < 0])
    lowering = -k * np.sum(products[products > 0])
    return raising, lowering


r0 = 4
up1, down1 = split((D @ v1[:, mid + r0]) * (D @ W1[:, mid]))
assert np.isclose(up1 + down1, (W1 - v1)[mid, mid + r0], atol=1e-9)
drops = (D @ v1[:, mid + r0]) * (D @ W1[:, mid])
assert np.all(drops[mid:mid + r0] < 0)
assert np.all(drops[:mid] > 0) and np.all(drops[mid + r0:] > 0)
print(f"chain R={r0}: raising {up1:.4f}, lowering {down1:.4f} eV")

# Finite cube, test charge at the centre, open boundaries
L, P = 31, 64
c = L // 2
s = np.minimum(np.arange(P), P - np.arange(P)).astype(float)
dist = np.sqrt(s[:, None, None]**2 + s[None, :, None]**2 + s[None, None, :]**2)
dist[0, 0, 0] = 1.0
kernel = K / dist
kernel[0, 0, 0] = U
kernel_q = fft.rfftn(kernel)


def coulomb(charge):
    fq = fft.rfftn(charge, s=(P, P, P))
    return fft.irfftn(kernel_q * fq, s=(P, P, P))[:L, :L, :L]


def induced(phi):
    out = np.zeros_like(phi)
    for ax in range(3):
        flow = k * np.diff(phi, axis=ax)
        lo = [slice(None)] * 3
        hi = [slice(None)] * 3
        lo[ax], hi[ax] = slice(0, -1), slice(1, None)
        out[tuple(lo)] += flow
        out[tuple(hi)] -= flow
    return out


unit = np.zeros((L, L, L))
unit[c, c, c] = 1.0
v3 = coulomb(unit)
W3 = v3.copy()
for _ in range(150):
    residual = v3 + coulomb(induced(W3)) - W3
    W3 += 0.18 * residual
assert np.max(np.abs(residual)) < 1e-8
assert abs(induced(W3).sum()) < 1e-9
eps_formula = 1 + 4 * np.pi * k * K
eps_slope = ((v3[c + 4, c, c] - v3[c + 8, c, c])
             / (W3[c + 4, c, c] - W3[c + 8, c, c]))
# at these distances the lattice shifts the slope by some percent,
# the cubic surface by much less
assert abs(eps_slope / eps_formula - 1) < 0.08
for r in (2, 4, 8):
    assert W3[c + r, c, c] < v3[c + r, c, c]
assert W3[0, 0, 0] > v3[0, 0, 0]
for r in (0, 1, 2, 4, 8, 15):
    print(f"cube axis R={r}: v = {v3[c+r,c,c]:.4f}, W = {W3[c+r,c,c]:.4f} eV")
print(f"cube corner: v = {v3[0,0,0]:.4f}, W = {W3[0,0,0]:.4f} eV")
print(f"cube: epsilon from slope {eps_slope:.3f}, formula {eps_formula:.3f}")
other = np.zeros((L, L, L))
other[c + r0, c, c] = 1.0
v_other = coulomb(other)
products = np.concatenate([(np.diff(v_other, axis=a)
                            * np.diff(W3, axis=a)).ravel() for a in range(3)])
up3, down3 = split(products)
assert np.isclose(up3 + down3, (W3 - v3)[c + r0, c, c], atol=1e-6)
print(f"cube R={r0}: raising {up3:.4f}, lowering {down3:.4f} eV")

print("all tests passed")
```

Output:

```
U = 10.0 eV, K = 2.0 eV, k = 0.10 1/eV
hoppings: 1.2 and 0.8 eV
dimer: W11 = 6.5217 eV, W12 = 5.4783 eV
molecule: dielectric eigenvalues 1.0000 to 8.0438
finite-field minus matrix W, largest: 3.2e-08 eV
end site 1 to site j: v, W, W without HOMO-LUMO (eV); q_j (1/eV)
 j=1: 10.0000 4.6554 5.9686; 0.07025
 j=2: 2.0000 3.8478 4.6931; 0.05831
 j=3: 1.0000 1.6230 2.5582; 0.05553
 j=4: 0.6667 1.9587 2.0263; 0.05452
 j=5: 0.5000 1.1526 1.0850; 0.05452
 j=6: 0.4000 1.3044 0.3692; 0.05553
 j=7: 0.3333 0.8709 0.0256; 0.05831
 j=8: 0.2857 0.9341 -0.3792; 0.07025
sum_j (W_1j - v_1j) q_j, j>1: 0.37547
same, j=1 term: -0.37547
antiscreened pairs, neutral: 25 of 28
antiscreened pairs, local response: 0
local response: W12 = 0.0700 eV
leak 0.001 1/eV: largest W-v = 1.7997 eV
chain on-site: v = 10.0000, W = 5.4451 eV
chain R=1: v = 2.0000, W = 2.7823 eV
chain R=2: v = 1.0000, W = 1.5916 eV
chain R=4: v = 0.5000, W = 0.6940 eV
chain R=8: v = 0.2500, W = 0.2807 eV
chain R=200: W-v = 2.7531e-06 eV, asymptotic law 2.7502e-06 eV
open chain of 401 sites: sum of W-v from centre = -3.9e-04 eV
chain R=4: raising 0.3923, lowering -0.1983 eV
cube axis R=0: v = 10.0000, W = 2.0653 eV
cube axis R=1: v = 2.0000, W = 0.6977 eV
cube axis R=2: v = 1.0000, W = 0.3794 eV
cube axis R=4: v = 0.5000, W = 0.2199 eV
cube axis R=8: v = 0.2500, W = 0.1470 eV
cube axis R=15: v = 0.1333, W = 0.1163 eV
cube corner: v = 0.0770, W = 0.0867 eV
cube: epsilon from slope 3.432, formula 3.513
cube R=4: raising 0.1998, lowering -0.4799 eV
all tests passed
```
